# Threshold Sensitivity to Every Doping Charge from One Adjoint Poisson-Schrodinger Solve

A threshold calculation for a small transistor has converged, and the next question is which dopants matter. Moving the charge of each doping cell up and down and finding the threshold again would take 2232 nonlinear solves on the modest mesh used below, which has 1116 doping cells. The alternative is one linear solve with the transposed Jacobian. Its result is only as accurate as the Jacobian behind it, and it is useful only where a first-order answer is good enough.

## The discrete state

Charges are in units of \(e\), lengths in nm, potentials in V and energies in eV, so an electron's potential energy is numerically \(-\phi\). The cross-section is divided into vertical columns of width \(\Delta x\), and each column into cells of height \(h_i\) and area \(a_i=h_i\Delta x\). The potential is zero in the neutral body. The gate voltage \(V\) is measured from flat band. Source and drain are equipotential side contacts, and the drain bias is vanishingly small, so one Fermi level serves everywhere.

Gauss's law for each cell, per unit device width, reads

\[
F_i=\sum_jA_{ij}\phi_j-b_iV-c_i-q_i-p_i+n_i=0 .
\]

Here \(A\) collects permittivity times face length over distance, \(b\) couples the top oxide cells to the gate, and \(c\) holds the contact potentials. The fixed charge is \(q_i=-N_Aa_i\) for ionized acceptors. Holes are classical, \(p_i=N_Aa_ie^{-\phi_i/kT}\). Electrons contribute \(n_i=\Delta x\,s_i\), where \(s_i\) is a number per area.

In each column the Schrodinger equation with hard walls is discretized in the variables \(c_{ki}=\sqrt{h_i}\,\psi_k(y_i)\). This makes the Hamiltonian symmetric and gives \(\sum_ic_{ki}c_{li}=\delta_{kl}\). Its diagonal contains \(E_c-\phi_i\), where \(E_c\) is the body's conduction edge above the Fermi level. Filling the two free in-plane directions gives

\[
s_i=\sum_kS(E_k)c_{ki}^2,\qquad S(E)=D\,kT\ln(1+e^{-E/kT}),
\]

with \(D=g_vm_d/\pi\hbar^2\), spin included. Two silicon valley ladders are summed: two valleys with confinement mass 0.916 and in-plane mass 0.19, and four with confinement mass 0.19 and in-plane mass \(\sqrt{0.19\times0.916}\), in free-electron masses.

## The nonlocal density response

Let the potential energy change by \(\delta U_j=-\delta\phi_j\), and write \(M_{kl}=\sum_jc_{kj}c_{lj}\delta U_j\). First-order perturbation theory gives

\[
\delta E_k=M_{kk},\qquad \delta c_{ki}=\sum_{l\ne k}\frac{M_{kl}}{E_k-E_l}c_{li}.
\]

Therefore

\[
\delta s_i=\sum_kS'(E_k)M_{kk}c_{ki}^2+2\sum_{k\ne l}\frac{S_k}{E_k-E_l}M_{kl}c_{ki}c_{li}.
\]

Exchanging the names \(k,l\) in the last sum leaves \(M_{kl}c_{ki}c_{li}\) unchanged and reverses the denominator. Averaging the two forms replaces \(2S_k\) by \(S_k-S_l\). Define \(\Lambda_{kl}=(S_k-S_l)/(E_k-E_l)\) and \(\Lambda_{kk}=S'(E_k)=-Df_k\), with \(f_k\) the Fermi function. Then

\[
P_{ij}\equiv\frac{\partial s_i}{\partial\phi_j}=-\sum_{kl}\Lambda_{kl}\,c_{ki}c_{li}c_{kj}c_{lj}.
\]

\(P\) is symmetric. Because \(S\) decreases with energy, every \(\Lambda_{kl}\) is negative, and

\[
\sum_{ij}v_iP_{ij}v_j=-\sum_{kl}\Lambda_{kl}\Big(\sum_iv_ic_{ki}c_{li}\Big)^2\ge0 .
\]

The full Jacobian is \(J=A+\mathrm{diag}(p_i/kT)+\Delta x\,P\), with \(P\) acting inside each column. \(A\) is positive definite because the gate and body potentials are prescribed, so \(J\) is symmetric positive definite. \(F\) is then the gradient of a strictly convex function, and at given \(V\) there is at most one solution.

Summing \(P_{ij}\) over \(i\) leaves only \(k=l\), by orthonormality. The column density \(N_x=\sum_is_i\) thus responds as

\[
\frac{\partial N_x}{\partial\phi_j}=w_j=D\sum_kf_kc_{kj}^2 .
\]

## The threshold condition and its adjoint

For constant mobility \(\mu\), current continuity makes \(e\mu N_x\) times the quasi-Fermi gradient the same in every column. Adding the voltage drops gives a current per width \(e\mu V_d/R\), with \(R=\sum_x\Delta x/N_x\). A uniform sheet of density \(N_{\rm eff}=L/R\) would carry the same current. Threshold is defined by \(N_{\rm eff}=N_t\). Since \(\delta\ln N_{\rm eff}=-\delta R/R\), the gradient is

\[
g_{xj}=\frac{\partial\ln N_{\rm eff}}{\partial\phi_{xj}}=\frac{\Delta x}{R\,N_x^2}\,w_{xj}.
\]

Now change the cell charges by \(\delta q\) and let the gate voltage follow so that threshold is kept:

\[
J\,\delta\phi=b\,\delta V+\delta q,\qquad g\cdot\delta\phi=0 .
\]

Choose \(\lambda\) to satisfy \(J^T\lambda=g\). Multiplying the first equation by \(\lambda^T\) turns its left side into \(g\cdot\delta\phi=0\), so

\[
\boxed{\;S_i\equiv\frac{dV_t}{dq_i}=-\frac{\lambda_i}{\lambda\cdot b}\;}
\]

for all cells at once, provided \(\lambda\cdot b\ne0\). Because \(J\) is symmetric here, \(\lambda\) is itself a potential: the response to a charge distribution \(g\) with gate, contacts and body grounded.

The denominator has its own use. At fixed charges \(\delta\phi=J^{-1}b\,\delta V\), hence \(d\ln N_{\rm eff}/dV=\lambda\cdot b\), and \(\ln10/(\lambda\cdot b)\) is the swing at the density where the state was converged. It equals the subthreshold swing only when the channel electrons are too few to screen the gate.

## From cell charge to single dopant

A charge in this cross-section is a line along the width \(W\). The result nevertheless gives the first-order shift from a point dopant if the unperturbed device is uniform along its width and has reflecting side faces. The conductance of the channel sheet at unit end voltage is \(G=\int N|\nabla v|^2\,dx\,dz\), and it is stationary with respect to the sheet potential \(v\). Hence \(\delta G=\int\delta N\,|\nabla v|^2\,dx\,dz\), with \(v\) unperturbed and independent of \(z\). The adjoint source is uniform in \(z\), and so is the adjoint solution. One acceptor, of charge \(-1\), then acts like a line of charge \(-1/W\):

\[
T_i=-S_i/W .
\]

If the dopant counts are independent Poisson variables, cell \(i\) has variance \(N_Aa_iW\), and to first order

\[
\sigma^2=\sum_iT_i^2N_Aa_iW=\frac1W\sum_iS_i^2N_Aa_i .
\]

## Pseudocode

```
find threshold:
  repeat
    column eigenstates -> s, w, P;  build F, J, g
    factor J;  solve J x1 = -F,  J x2 = b
    dV  = (ln Nt - ln Neff - g.x1) / (g.x2)
    phi += t (x1 + dV x2);  V += t dV    # t <= 1 limits the step
  until the step is negligible

sensitivities:
  rebuild and factor J, g at the converged state
  solve transpose(J) lam = g             # the one extra problem
  gain = lam.b
  S[i] = -lam[i] / gain                  # all cells
  T[i] = -S[i] / W                       # one acceptor
```

The update of \(V\) follows from inserting \(\delta\phi=x_1+x_2\,\delta V\) into the linearized threshold condition. To reach a starting state, run Newton at fixed \(V\), halving a step when the slope of the convex function along it has become too positive.

## A one-dimensional check

For a long, uniformly doped channel the adjoint can be found by hand. Below the inversion layer electrons are negligible and

\[
-\varepsilon_s\phi''=N_A(e^{-\phi/kT}-1).
\]

Differentiating once gives

\[
\Big[-\varepsilon_s\frac{d^2}{dy^2}+\frac{N_A}{kT}e^{-\phi/kT}\Big]\phi'=0,
\]

which is the equation \(\lambda\) obeys there. Both functions decay into the body, and a second-order equation of this kind has one decaying solution up to a factor. So \(\lambda\) has the profile of the electric field. Where holes are absent, the field is proportional to \(W_d-y\), with \(W_d=\int(1-e^{-\phi/kT})\,dy\).

For the amplitude, place an acceptor sheet of areal density \(\eta\) at depth \(y_0\), below the inversion layer but where holes are still absent. At fixed electron number the electrons can only rearrange, and at low density this screening is neglected. Above \(y_0\) the potential change is then linear. Fixed \(N\) requires its average with weight \(w\) to vanish, so it vanishes at the centroid \(y_c\) of \(w\): \(\delta\phi=-K(y-y_c)\). Continuing through the oxide, where the slope is larger by \(\varepsilon_s/\varepsilon_{ox}\), gives

\[
\delta V=K\,(y_c+t_{ox}\varepsilon_s/\varepsilon_{ox}).
\]

Just below \(y_0\), \(\delta\phi\) follows \(W_d-y\), so its slope is \(K(y_0-y_c)/(W_d-y_0)\). The slope jump times \(\varepsilon_s\) equals \(\eta\):

\[
\varepsilon_sK\Big[\frac{y_0-y_c}{W_d-y_0}+1\Big]=\varepsilon_sK\,\frac{W_d-y_c}{W_d-y_0}=\eta .
\]

Eliminating \(K\),

\[
\frac{\delta V_t}{\eta}=\Big(\frac{t_{ox}}{\varepsilon_{ox}}+\frac{y_c}{\varepsilon_s}\Big)\frac{W_d-y_0}{W_d-y_c}.
\]

Quantum confinement enters mainly through \(y_c\), which adds to the oxide thickness. It also widens \(W_d\) somewhat, because the same electron density then needs more band bending. For the parameters of the next section, \(y_c=1.228\) nm and \(W_d=21.86\) nm. With relative permittivities 3.9 and 11.7 the bracket is \(6.96+1.90=8.86\) V nm². At 7.90 nm the depth factor is \(13.96/20.63=0.677\), and the product is 6.00 V nm², as the adjoint solve also gives. Between 6 and 12 nm the largest relative difference is \(1.7\times10^{-4}\).

## A 40 nm transistor

The example has gate length 40 nm, width 50 nm, 1.5 nm of SiO2, contacts 20 nm deep and \(N_A=3\times10^{18}\) cm⁻³ at 300 K. Threshold is at \(N_t=10^{11}\) cm⁻². The contacts sit at 1.060 V, which puts the conduction edge there at the Fermi level.

The threshold is 1.425 V from flat band. The one-dimensional device needs 1.600 V for the same density, so the side contacts lower it by 175 mV. The adjoint gives \(\lambda\cdot b=22.04\) V⁻¹ and a swing at threshold of \(2.303/22.04=104\) mV per decade. The electrons already screen the gate at this density; the swing is about 89 mV per decade at \(10^{10}\) cm⁻² and about 85 well below threshold.

The shifts per added acceptor, in mV, are:

| Depth (nm) | 4.5 nm from source | Mid-channel |
|---:|---:|---:|
| 1.2 | 0.69 | 10.04 |
| 5.1 | 1.07 | 7.19 |
| 9.8 | 1.05 | 4.41 |
| 18.4 | 0.62 | 1.79 |

Each of these eight cells was tested by changing its charge by \(\pm10^{-4}\) e/nm and converging the nonlinear threshold again. The largest discrepancy was \(7\times10^{-8}\) of the largest sensitivity on the mesh.

The middle of the channel dominates for a reason visible in \(g\). For nondegenerate electrons \(w_{xj}\) is proportional to \(N_x\), so a column's total weight goes as \(1/N_x\) and is greatest at the barrier. The grounded contacts also hold \(\lambda\) down near the ends of the channel. Near the source the shift first rises with depth. There \(\lambda\) is a potential some distance from its main source, between a grounded gate and a depletion edge that acts nearly as ground. The slowest lateral mode of Laplace's equation in such a strip peaks in its interior, which favours a maximum below the surface. The electrons near the source are also dense enough to screen the surface region, which lowers the shift there and pushes the maximum deeper.

The doping spread is \(\sigma=37\) mV. Extending the one-dimensional law up to the surface gives a long-channel estimate. With surface value \(B=8.86\times21.86/20.63=9.39\) V nm²,

\[
\sigma_{1D}=B\sqrt{\frac{N_AW_d}{3LW}}=9.39\sqrt{\frac{0.003\times21.86}{3\times2000}}\ \text{V}\approx31\ \text{mV},
\]

where the 3 comes from \(\int_0^{W_d}(1-y/W_d)^2dy=W_d/3\). The two-dimensional map raises this by about a fifth.

## Where first order stops

Three random doping patterns, smeared along the width, were solved in full. The linear estimates were 2.0, 10.8 and −19.9 mV; the full shifts were 8.3, 13.8 and −13.6 mV. The errors of 3 to 6 mV are 8 to 17% of \(\sigma\), but for the first pattern the linear estimate misses three quarters of the shift. Three patterns understate the range. Over 40 further patterns on a similar mesh the full shift exceeded the linear one every time, by 0.2 to 19 mV and by 6 mV on average, while the spreads were 36 mV (full) and 35 mV (linear). The adjoint serves for ranking cells and estimating a spread, less well for predicting one device.

All three full shifts lie above the linear ones. One contribution has this sign by necessity. If the electron energy in column \(x\) rises by \(u_x\), nondegenerate statistics multiply \(R\) by \(\sum_x\pi_xe^{u_x/kT}\), where \(\pi_x=\Delta x/(N_xR)\). By convexity this is at least \(\exp(\sum_x\pi_xu_x/kT)\), the linear result in the exponent. Unevenness along the current path therefore raises the threshold. Nonlinear electrostatics also contributes, and the two were not separated.

Unevenness across the width acts the other way, because parallel strips average \(e^{-u/kT}\) and current can pass around a hill. A rough estimate used the bare Coulomb potential of a mid-channel acceptor 5 nm deep, with its gate image, on a resistor sheet. It gave 7.8 mV in full against 8.4 mV linearly. It leaves out screening by body and contacts.

## Cost and numerical failure modes

After the starting run at fixed \(V\), the threshold solve took five Newton iterations, each with one factorization and two substitutions. The adjoint adds one factorization at the final state and one substitution. Solving \(Jx=\delta q\) cell by cell would need 1116 substitutions for the same information. Each further criterion evaluated at the same state costs one more substitution; one that is met at another gate voltage first needs a new converged state.

Forming \(P\) for \(n\) cells in a column costs of order \(n^4\) operations if all state pairs are kept; pairs in which both states are empty can be dropped. An iterative solver can apply \(P\) to a vector in order \(n^3\), by forming \(M_{kl}\), multiplying by \(\Lambda_{kl}\) and transforming back.

- **Approximate Jacobian.** A forward iteration that converges to \(F=0\) gives the right state whatever matrix steered it. The adjoint has no such correction. Replacing \(P\) by the local response \(\mathrm{diag}(w)\), which has the same column sums, changed the eight sensitivities by at most \(6\times10^{-4}\) of the largest on the mesh. Freezing the electrons gave an error of up to 9% of that same largest value. The local form is adequate at this threshold density; higher densities were not examined.
- **Close levels.** When \(E_k-E_l\) is tiny, the quotient \(\Lambda_{kl}\) loses digits. Use the mean of the two derivatives \(S'\) instead.
- **Lost gate control.** If \(\lambda\cdot b\to0\) while \(\lambda_i\) stays finite, \(S_i\) diverges: to first order, no gate voltage can restore the criterion. A small \(\lambda\cdot b\) alone is not enough. In strong inversion \(\lambda\) falls along with it, and the ratio stays finite.
- **Kinks.** A criterion based on the smallest \(N_x\) is differentiable only while one column is the minimum.
- **Finite drain bias.** The transport equations then join the state, \(J\) is in general not symmetric, and the transpose matters.
- **Changing the body doping.** \(S_i\) refers to added fixed charge. A new uniform \(N_A\) also changes \(E_c\) and the hole prefactor, which need their own derivatives.

## Beside a real device

The parameters are roughly those of a planar bulk transistor with a gate of a few tens of nm. A gate whose Fermi level lies at silicon's conduction edge would have a flat-band voltage of −1.06 V without oxide charge, putting the threshold near 0.37 V, a usable value. The uniform body with abrupt, deep contacts is a simplification: real devices use shaped doping and shallower extensions, which would change the map. The transport assumption matters too. Taking the barrier-top density as criterion, at the same bias, raises \(\sigma\) from 37 to 43 mV. Oxide penetration lowers the lowest electron level by roughly 7 meV. If every level moved by this amount, the channel charge at threshold would hardly change, so the gate would follow with the unscreened ratio of the subthreshold swing to \(kT\ln10\): \(7\times85/59.5\), or roughly 10 mV. Levels with the light confinement mass shift more, and a self-consistent solve with a penetration boundary condition gives a fall of about 13 mV. A rough estimate, treating the barrier top as a parabola crossed by thermal electrons, puts the effect of source-drain tunnelling on the current at about 2%. For a drain bias of 50 mV and a uniform channel density, gate leakage is estimated at \(5\times10^{-7}\) of the channel current; the denser electrons near the contacts would raise this several times. The oxide field, 2.3 MV/cm, is well below breakdown at roughly 10 MV/cm. A planar abrupt junction with this doping and 1.06 V across it has a peak field \(\sqrt{2N_A\times1.06/\varepsilon_s}\approx0.10\) V/nm, or about 1 MV/cm. At the sharp lower edge of a contact the ideal field is singular, so the largest value on the mesh, 2.6 MV/cm averaged over half a cell, depends on the mesh and is not a converged peak. Fields of 1 MV/cm and above make band-to-band tunnelling a concern for leakage, which the model omits. At 358 K, with gap, geometry and \(N_t\) held fixed, the threshold from flat band falls by 66 mV while \(\sigma\) stays at 37 mV. A finer mesh of 41 by 48 silicon cells moves the threshold by 2 mV and leaves \(\sigma\) unchanged at this precision. On the base mesh the contact ends at a cell edge, 20.75 nm deep, which lowers the threshold by about 4 mV relative to 20 nm. With the edge at exactly 20 nm, refinement brings the threshold to 1.427 V, still rising by about 1 mV per halving of the cells. The lowering by the contacts is then 173 mV, \(\lambda\cdot b\) is 22.0 V⁻¹, and the tabulated shifts move by up to 0.02 mV. The remaining figures are in the numerical output.

## Table of computed values

```
gate length, width, oxide: 40, 50, 1.5 nm
contact depth, silicon depth: 20, 45 nm
acceptor density: 3.0e+18 cm^-3; threshold density: 1.0e+11 cm^-2
gap 1.12 eV; valence state density 3.0e+19 cm^-3; kT 25.85 meV
contact potential above body: 1.060 V
columns x silicon cells per column: 31 x 36 = 1116 doping cells
Newton iterations of final threshold solve: 5; adjoint solves: 1
threshold voltage from flat band: 1.4252 V
d ln N_eff/dV: 22.042 1/V; swing: 104.46 mV/decade
swing from reconverged thresholds: 104.46 mV/decade
smallest column density: 3.592e+10 cm^-2
shift per added acceptor: x (nm), depth (nm), adjoint (mV), re-solved (mV)
    4.52   1.16   0.69334   0.69334
    4.52   5.09   1.06843   1.06843
    4.52   9.80   1.04855   1.04855
    4.52  18.35   0.62260   0.62260
   20.00   1.16  10.03562  10.03562
   20.00   5.09   7.18702   7.18702
   20.00   9.80   4.40904   4.40904
   20.00  18.35   1.79067   1.79067
largest error, exact Jacobian (relative to largest sensitivity): 6.6e-08
largest error, local electron response: 6.0e-04
largest error, frozen electrons: 9.3e-02
density response formula, relative error: 1.3e-08
1D: threshold 1.6001 V, centroid 1.228 nm, depletion width 21.86 nm
1D: sensitivity at depth 7.90 nm: adjoint 5.995, law 5.996 V nm^2
1D: largest relative error of linear law, 6-12 nm: 1.7e-04
1D: largest error of field-profile law: 9.7e-04
threshold standard deviation from doping: 37.20 mV
random pattern 1: linear 2.01 mV, full re-solve 8.27 mV
random pattern 2: linear 10.77 mV, full re-solve 13.75 mV
random pattern 3: linear -19.90 mV, full re-solve -13.56 mV
finer mesh: threshold 1.4272 V, standard deviation 37.21 mV
358 K: threshold 1.3591 V, standard deviation 37.46 mV
barrier-top criterion: standard deviation 43.21 mV
point acceptor 5 nm deep, sheet estimate: linear 8.37 mV, full 7.84 mV
mid-channel oxide field: 2.32 MV/cm; silicon surface field: 0.77 MV/cm
largest junction field at zero drain bias: 2.55 MV/cm
level shift from oxide penetration: 6.6 meV
rough oxide barrier 3.1 eV, mass 0.5, mobility 200 cm2/Vs, drain bias 0.05 V
oxide transmission: 8.5e-09; gate/channel current: 4.8e-07
source-drain tunnelling, relative current correction: 2.1e-02
hole degeneracy, body Fermi-level shift: 0.91 meV
```
